# Magnetic-quadrupole decay of 2 ³P₂ and its crossing with E1 decay: a program that tests the result

```python
"""Magnetic-quadrupole (M2) decay 2 3P2 -> 1 1S0 of two-electron ions.
Result under test:  A(M2) = alpha^7 omega^5 D^2 / 10,
  D = <1 1S | z1 - z2 | 2 3P_z>, omega = transition energy,
  with the high-Z limit alpha^7 Z^8 / 1215.
Competitor: A(E1) = (4/3) alpha^3 gap^3 d^2 for 2 3P2 -> 2 3S1,
  d = <2 3S | z1 + z2 | 2 3P_z>, gap = energy difference of these levels.
Hartree atomic units inside; Z = nuclear charge, alpha = fine-structure constant.
Correlated states: polynomials in r1, r2, r12 times exponentials.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.special import spherical_jn

alpha = const.fine_structure
per_second = 1.0 / const.physical_constants['atomic unit of time'][0]
laggauss = np.polynomial.laguerre.laggauss


# ---------- correlated two-electron states ----------
def make_grid(a, b, nu=28, nw=16):
    """Gauss-Laguerre grid in perimetric coordinates u, v, w."""
    x, wx = laggauss(nu)
    y, wy = laggauss(nw)
    beta, gamma = 2 * a * b / (a + b), a + b
    wx, wy = wx * np.exp(x) / beta, wy * np.exp(y) / gamma
    u, v, w = [q.ravel() for q in
               np.meshgrid(x / beta, x / beta, y / gamma, indexing='ij')]
    weight = (wx[:, None, None] * wx[None, :, None] * wy[None, None, :]).ravel()
    r1, r2, r12 = (v + w) / 2, (u + w) / 2, (u + v) / 2
    vol = 2 * np.pi**2 * r1 * r2 * r12 * weight
    c = np.clip((r1**2 + r2**2 - r12**2) / (2 * r1 * r2), -1, 1)
    n1 = np.array([np.ones_like(c), np.zeros_like(c)])
    n2 = np.array([c, np.sqrt(1 - c**2)])
    return dict(r1=r1, r2=r2, r12=r12, vol=vol, n1=n1, n2=n2,
                R1=r1 * n1, R2=r2 * n2, n12=(r1 * n1 - r2 * n2) / r12)


def term(p, a, b, x, y, z):
    """x^i y^j z^k exp(-a x - b y) and its three partial derivatives."""
    i, j, k = p
    f = x**i * y**j * z**k * np.exp(-a * x - b * y)
    return f, f * (i / x - a), f * (j / y - b), f * k / z


def solve(Z, g, kind, a, b, omega):
    """Lowest state; kind is '1S', '3S' or '3P'. Returns E, kinetic energy, values."""
    powers = [(i, j, k) for i in range(omega + 1) for j in range(omega + 1 - i)
              for k in range(omega + 1 - i - j) if kind != '1S' or i <= j]
    r1, r2, r12 = g['r1'], g['r2'], g['r12']
    n1, n2, n12, R1, R2 = g['n1'], g['n2'], g['n12'], g['R1'], g['R2']
    values, gradients = [], []
    for p in powers:
        f, f1, f2, f3 = term(p, a, b, r1, r2, r12)
        h, h2, h1, h3 = term(p, a, b, r2, r1, r12)
        if kind == '3P':      # vector function r2 f(1,2) - r1 f(2,1)
            A1, A2 = -h1 * n1 - h3 * n12, -h2 * n2 + h3 * n12
            B1, B2 = f1 * n1 + f3 * n12, f2 * n2 - f3 * n12
            t1 = R1[:, None] * A1[None] + R2[:, None] * B1[None]
            t2 = R1[:, None] * A2[None] + R2[:, None] * B2[None]
            for q in (0, 1):
                t1[q, q] -= h
                t2[q, q] += f
            values.append(R2 * f - R1 * h)
            gradients.append(np.concatenate([t1.reshape(4, -1), -h[None],
                                             t2.reshape(4, -1), f[None]]))
        else:
            s = 1 if kind == '1S' else -1
            F3 = f3 + s * h3
            values.append((f + s * h)[None])
            gradients.append(np.concatenate([(f1 + s * h1) * n1 + F3 * n12,
                                             (f2 + s * h2) * n2 - F3 * n12]))
    values, gradients = np.array(values), np.array(gradients)
    root = np.sqrt(g['vol'] / (3 if kind == '3P' else 1))
    V, G = values * root, gradients * root
    n = len(powers)
    flat = V.reshape(n, -1)
    S = flat @ flat.T
    G = G.reshape(n, -1)
    K = 0.5 * G @ G.T
    U = (V * (1 / r12 - Z / r1 - Z / r2)).reshape(n, -1) @ flat.T
    scale = 1 / np.sqrt(np.diag(S))
    s_val, s_vec = eigh(S * np.outer(scale, scale))
    keep = s_val > 1e-9
    X = scale[:, None] * s_vec[:, keep] / np.sqrt(s_val[keep])
    H = X.T @ (K + U) @ X
    e, c = eigh((H + H.T) / 2)
    c = X @ c[:, 0]
    return e[0], c @ K @ c, np.tensordot(c, values, 1)


def correlated(Z, omega=4):
    a, b = float(Z), (Z - 1) / 2
    g = make_grid(a, b)
    e1, t1, f1 = solve(Z, g, '1S', Z - 0.2, Z - 0.2, omega + 1)
    e2, t2, f2 = solve(Z, g, '3S', a, b, omega)
    e3, t3, f3 = solve(Z, g, '3P', a, b, omega)
    D = np.sum(g['vol'] * f1[0] * np.sum((g['R1'] - g['R2']) * f3, 0)) / 3
    d = np.sum(g['vol'] * f2[0] * np.sum((g['R1'] + g['R2']) * f3, 0)) / 3
    virial = [-(e - t) / (2 * t) for e, t in ((e1, t1), (e2, t2), (e3, t3))]
    return dict(E1S=e1, E3S=e2, E3P=e3, D=abs(D), d=abs(d), virial=virial,
                m2=alpha**7 * (e3 - e1)**5 * D**2 / 10)


# ---------- hydrogenic Dirac orbitals, radial pairs (P, Q) ----------
x_log = np.linspace(-16, np.log(90.0), 3000)


def cumulative(f, r):
    return CubicSpline(x_log, f * r).antiderivative()(x_log)


def dirac(Z, al):
    r, zeta = np.exp(x_log) / Z, Z * al
    g1, g2 = np.sqrt(1 - zeta**2), np.sqrt(4 - zeta**2)
    w = np.sqrt((1 + g1) / 2)
    lam = Z / np.sqrt(2 + 2 * g1)
    P1 = (Z * r)**g1 * np.exp(-Z * r)
    Pp = (Z * r)**g2 * np.exp(-Z * r / 2)
    q0 = -zeta / (1 + g1)
    p1 = (lam + (w + 1) * q0 / al) / (g1 + zeta * lam * al / (1 + w))
    q1 = -lam * al * p1 / (1 + w)
    common = (Z * r)**g1 * np.exp(-lam * r)
    orb = {'1s': (P1, -zeta / (1 + g1) * P1),
           '2s': (common * (1 + p1 * r), common * (q0 + q1 * r)),
           '2p': (Pp, -zeta / (2 + g2) * Pp)}
    for name, (P, Q) in orb.items():
        norm = np.sqrt(cumulative(P * P + Q * Q, r)[-1])
        orb[name] = (P / norm, Q / norm)
    energy = {'1s': -Z**2 / (1 + g1), '2s': -Z**2 / (2 * (1 + g1) * (1 + w)),
              '2p': -Z**2 / (2 * (2 + g2))}
    return r, orb, energy


def density(orb, a, b):
    return orb[a][0] * orb[b][0] + orb[a][1] * orb[b][1]


def slater(r, fa, fb, k):
    inner = cumulative(fb * r**k, r)
    outer = cumulative(fb * r**(-k - 1.0), r)
    return cumulative(fa * (inner * r**(-k - 1.0)
                            + (outer[-1] - outer) * r**k), r)[-1]


def coulomb_gap(Z, al):
    """First-order Coulomb energy of 1s2p(3/2) J=2 minus that of 1s2s J=1."""
    r, orb, _ = dirac(Z, al)
    core = density(orb, '1s', '1s')
    xp, xs = density(orb, '1s', '2p'), density(orb, '1s', '2s')
    e_p = slater(r, core, density(orb, '2p', '2p'), 0) - slater(r, xp, xp, 1) / 3
    e_s = slater(r, core, density(orb, '2s', '2s'), 0) - slater(r, xs, xs, 0)
    return e_p - e_s


def m2_dirac(Z):
    """Photon energy, M2 radial amplitude, and its Pauli limit."""
    r, orb, en = dirac(Z, alpha)
    om = en['2p'] - en['1s']
    (P1, Q1), (P2, Q2) = orb['1s'], orb['2p']
    amp = cumulative(spherical_jn(2, alpha * om * r) * (P1 * Q2 + Q1 * P2), r)[-1]
    pauli = -alpha * (alpha * om)**2 / 6 * cumulative(r * P1 * P2, r)[-1]
    return om, amp, pauli


om_ref, amp_ref, pauli_ref = m2_dirac(0.5)
assert abs(amp_ref / pauli_ref - 1) < 1e-3
r_t, orb_t, _ = dirac(18, alpha)
assert abs(cumulative(density(orb_t, '1s', '2s'), r_t)[-1]) < 1e-6


def m2_factor(Z):
    om, amp, _ = m2_dirac(Z)
    return om * amp**2 / Z**8 / (om_ref * amp_ref**2 / 0.5**8)


def e1_factor(Z):
    r, orb, _ = dirac(Z, alpha)
    return cumulative(r * density(orb, '2s', '2p'), r)[-1]**2 * Z**2 / 27


# ---------- three-dimensional grid for tests from the definitions ----------
x, wx = laggauss(40)
ct, wt = np.polynomial.legendre.leggauss(20)
ph = 2 * np.pi * np.arange(24) / 24
rad, cth, phi = [q.ravel() for q in np.meshgrid(x / 1.5, ct, ph, indexing='ij')]
w3 = ((wx * np.exp(x) / 1.5 * (x / 1.5)**2)[:, None, None]
      * wt[None, :, None] * np.full(24, 2 * np.pi / 24)[None, None, :]).ravel()
sth = np.sqrt(1 - cth**2)
pos = rad * np.array([sth * np.cos(phi), sth * np.sin(phi), cth])
one_s = np.exp(-rad) / np.sqrt(np.pi)
two_p = pos * np.exp(-rad / 2) / (4 * np.sqrt(2 * np.pi))

# M2 rate from the complete plane-wave current with explicit spin states, Z = 1
sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L = np.zeros((3, 4, 4), complex)
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[i, 1 + j, 1 + k], L[i, 1 + k, 1 + j] = -1j, 1j
lower = (np.kron(L[0] - 1j * L[1], np.eye(2))
         + np.kron(np.eye(4), (sigma[0] - 1j * sigma[1]) / 2))
lower2 = np.kron(lower, np.eye(8)) + np.kron(np.eye(8), lower)


def determinant(a, b):
    return (np.kron(a, b) - np.kron(b, a)) / np.sqrt(2)


up, down = np.array([1, 0]), np.array([0, 1])
s_orb = np.array([1, 0, 0, 0])
p_plus = np.array([0, -1, -1j, 0]) / np.sqrt(2)
ground = determinant(np.kron(s_orb, up), np.kron(s_orb, down))
state = determinant(np.kron(s_orb, up), np.kron(p_plus, up))
upper = []
for _ in range(5):
    upper.append(state / np.linalg.norm(state))
    state = lower2 @ upper[-1]
assert np.linalg.norm(state) < 1e-12

om_h = 3 / 8
direct_rates = []
for kh in (np.array([0., 0., 1.]), np.array([2., -1., 2.]) / 3):
    e1 = np.cross(kh, [0.3, 0.5, 0.8])
    e1 /= np.linalg.norm(e1)
    kvec = alpha * om_h * kh
    wave = np.exp(-1j * (kvec @ pos))
    total = 0.0
    for eps in (e1, np.cross(kh, e1)):
        O = np.zeros((8, 8), complex)
        spin = np.einsum('i,ijk->jk', np.cross(kvec, eps), sigma)
        for n, orbital in enumerate([one_s, *two_p]):
            plain = np.sum(w3 * one_s * wave * orbital)
            momentum = np.sum(w3 * (-1j) * (eps @ pos) / rad * one_s * wave * orbital)
            O[:2, 2 * n:2 * n + 2] = momentum * np.eye(2) - 0.5j * plain * spin
        O2 = np.kron(O, np.eye(8)) + np.kron(np.eye(8), O)
        total += sum(abs(ground.conj() @ O2 @ s)**2 for s in upper)
    direct_rates.append(alpha**3 * om_h / (2 * np.pi) * 4 * np.pi * total / 5)
limit = alpha**7 / 1215
assert max(abs(q / limit - 1) for q in direct_rates) < 1e-4

# Magnetic interaction of 1s and 2p(m=+1), both spins up, coefficient of alpha^2 Z^3
gfun = np.exp(-rad / 2) / (8 * np.sqrt(np.pi))
X, Y, _ = pos
s2 = X**2 + Y**2
enclosed = 1 - np.exp(-2 * rad) * (1 + 2 * rad + 2 * rad**2)
Ax, Ay = -enclosed * Y / (2 * rad**3), enclosed * X / (2 * rad**3)
Jx = gfun**2 * (-Y + 0.5 * (2 * Y - s2 * Y / rad))
Jy = gfun**2 * (X - 0.5 * (2 * X - s2 * X / rad))
direct_grid = -np.sum(w3 * (Jx * Ax + Jy * Ay))
direct = -quad(lambda r: (1 - np.exp(-2 * r) * (1 + 2 * r + 2 * r * r))
               * r * r * np.exp(-r), 0, 60)[0] / 120
assert abs(direct_grid / direct - 1) < 1e-5


def FG(k):
    q = 2.25 + k * k
    return 1 / q**2, -6 / q**3


kk, ck = 0.7, 0.6
sk = np.sqrt(1 - ck**2)
khat = np.array([sk, 0, ck])
wave = np.exp(-1j * kk * (khat @ pos))
bfun = (X + 1j * Y) * gfun
grad_b = np.array([1, 1j, 0])[:, None] * gfun - 0.5 * pos / rad * bfun
grad_a = -pos / rad * one_s
current = np.sum(w3 * wave * (one_s * grad_b - bfun * grad_a) / 2j, axis=1)
current = current + 0.5j * np.cross(kk * khat, [0, 0, 1]) * np.sum(
    w3 * wave * one_s * bfun)
transverse = current - khat * (khat @ current)
F, G = FG(kk)
formula = (F + 0.5 * kk**2 * sk**2 * G)**2 + ck**2 * F**2
assert abs(np.sum(abs(transverse)**2) / formula - 1) < 1e-5


def exchange_density(k):
    F, G = FG(k)
    return 4 * F * F / 3 + 2 * k**2 * F * G / 3 + 2 * k**4 * G * G / 15


exchange = 2 / np.pi * quad(exchange_density, 0, np.inf)[0]
c_mag = direct + exchange

# ---------- large-Z tests of the correlated calculation ----------
big1, big2 = correlated(100), correlated(200)
x1, x2 = [s['m2'] / (limit * Z**8) for s, Z in ((big1, 100), (big2, 200))]
extrapolated = 2 * x2 - x1
assert abs(extrapolated - 1) < 5e-3
slope = ((big2['E3P'] - big2['E3S']) - (big1['E3P'] - big1['E3S'])) / 100
slope_first_order = coulomb_gap(1, alpha * 1e-3)
assert abs(slope / slope_first_order - 1) < 5e-3

# ---------- rates along the sequence ----------
charges = [2, 3, 6, 10, 14, 15, 16, 17, 18, 19, 20, 26]
rows = []
for Z in charges:
    s = correlated(Z)
    _, _, en = dirac(Z, alpha)
    gap_nr = s['E3P'] - s['E3S']
    one_body = en['2p'] - en['2s']
    screening = coulomb_gap(Z, alpha) - coulomb_gap(Z, alpha * 1e-3)
    magnetic = alpha**2 * Z**3 * c_mag
    gap = gap_nr + one_body + screening + magnetic
    strength = 4 / 3 * alpha**3 * s['d']**2 * per_second
    s.update(Z=Z, gap_nr=gap_nr, one_body=one_body, screening=screening,
             magnetic=magnetic, gap=gap, fm=m2_factor(Z), fe=e1_factor(Z),
             m2_nr=s['m2'] * per_second, e1_nr=strength * gap_nr**3)
    s['M2'] = s['m2_nr'] * s['fm']
    s['E1'] = strength * gap**3 * s['fe']
    rows.append(s)
he = rows[0]
coarse = correlated(2, omega=3)
assert max(abs(v - 1) for v in he['virial']) < 2e-3
assert abs(coarse['m2'] / he['m2'] - 1) < 1e-2
assert abs(he['M2'] - 0.33) < 0.01


def crossing(m2, e1):
    y = np.log([s[m2] / s[e1] for s in rows])
    assert np.all(np.diff(y) > 0) and y[0] < 0 < y[-1]
    return np.exp(np.interp(0, y, np.log(charges)))


z_cross, z_cross_nr = crossing('M2', 'E1'), crossing('m2_nr', 'e1_nr')
assert z_cross_nr < z_cross

print(f"alpha = {alpha:.9f}; 1 a.u. of rate = {per_second:.6e} s^-1")
print(f"plane-wave M2 rate / (alpha^7/1215), Z=1: {direct_rates[0]/limit:.7f}")
print(f"high-Z M2 coefficient = {limit*per_second:.5f} s^-1 times Z^8")
print(f"correlated M2 / Z^8 limit: Z=100 {x1:.5f}, Z=200 {x2:.5f}")
print(f"the same extrapolated to infinite Z: {extrapolated:.5f}")
print(f"nonrel. gap slope: correlated {slope:.6f}, first order "
      f"{slope_first_order:.6f} hartree per Z")
print(f"magnetic coefficient: direct {direct:.6f}, exchange {exchange:.6f}, "
      f"sum {c_mag:.6f}")
print("HELIUM, correlated, fixed nucleus")
print(f"E(1 1S) = {he['E1S']:.6f} hartree")
print(f"E(2 3S) = {he['E3S']:.6f} hartree")
print(f"E(2 3P) = {he['E3P']:.6f} hartree")
print("virial ratios 1S, 3S, 3P: " + ", ".join(f"{v:.6f}" for v in he['virial']))
print(f"M2 photon energy = {he['E3P']-he['E1S']:.6f} hartree")
print(f"D = {he['D']:.5f} bohr, d = {he['d']:.5f} bohr")
print(f"hydrogenic D at Z=2 = {2**8/3**5/2:.5f} bohr")
print(f"M2 rate = {he['M2']:.4f} s^-1")
print(f"M2 rate, smaller basis = {coarse['m2']*per_second:.4f} s^-1")
print(f"Z^8 limit formula at Z=2 = {limit*256*per_second:.3f} s^-1")
print(f"E1 rate to 2 3S1 = {he['E1']:.4e} s^-1")
print(f"M2/E1 ratio = {he['M2']/he['E1']:.3e}")
print("SEQUENCE: Z, gap/hartree, M2/s^-1, E1/s^-1, M2/E1, M2/(Z^8 limit)")
for s in rows:
    print(f"{s['Z']:3d} {s['gap']:9.5f} {s['M2']:11.4e} {s['E1']:11.4e} "
          f"{s['M2']/s['E1']:10.3e} {s['M2']/(limit*per_second*s['Z']**8):7.4f}")
print("GAP PARTS in hartree: Z, nonrel., Dirac, Coulomb change, magnetic")
for s in rows:
    if s['Z'] in (18, 19):
        print(f"{s['Z']:3d} {s['gap_nr']:.5f} {s['one_body']:.5f} "
              f"{s['screening']:.5f} {s['magnetic']:.5f}")
        print(f"    Dirac strength factors: M2 {s['fm']:.5f}, E1 {s['fe']:.5f}")
print(f"crossing M2 = E1 at Z = {z_cross:.2f}")
print(f"crossing with nonrelativistic energies and strengths: Z = {z_cross_nr:.2f}")
for Z in (int(np.floor(z_cross)), int(np.floor(z_cross)) + 1):
    if Z in charges:
        s = rows[charges.index(Z)]
        change = 100 * ((s['M2'] / s['E1'])**(1 / 3) - 1)
        print(f"gap change that makes the rates equal at Z={Z}: {change:+.2f} %")
i18, i19 = charges.index(18), charges.index(19)
for name in ('M2', 'E1'):
    power = np.log(rows[i19][name] / rows[i18][name]) / np.log(19 / 18)
    print(f"local power of Z between 18 and 19, {name}: {power:.2f}")
print("checks complete")
```

Printed output:

```
alpha = 0.007297353; 1 a.u. of rate = 4.134137e+16 s^-1
plane-wave M2 rate / (alpha^7/1215), Z=1: 0.9999800
high-Z M2 coefficient = 0.03749 s^-1 times Z^8
correlated M2 / Z^8 limit: Z=100 0.95260, Z=200 0.97607
the same extrapolated to infinite Z: 0.99953
nonrel. gap slope: correlated 0.037800, first order 0.037799 hartree per Z
magnetic coefficient: direct -0.013169, exchange 0.018534, sum 0.005365
HELIUM, correlated, fixed nucleus
E(1 1S) = -2.903716 hartree
E(2 3S) = -2.175228 hartree
E(2 3P) = -2.133048 hartree
virial ratios 1S, 3S, 3P: 1.000010, 1.000007, 1.000133
M2 photon energy = 0.770668 hartree
D = 0.51222 bohr, d = 2.53289 bohr
hydrogenic D at Z=2 = 0.52675 bohr
M2 rate = 0.3249 s^-1
M2 rate, smaller basis = 0.3249 s^-1
Z^8 limit formula at Z=2 = 9.599 s^-1
E1 rate to 2 3S1 = 1.0320e+07 s^-1
M2/E1 ratio = 3.149e-08
SEQUENCE: Z, gap/hartree, M2/s^-1, E1/s^-1, M2/E1, M2/(Z^8 limit)
  2   0.04219  3.2495e-01  1.0320e+07  3.149e-08  0.0339
  3   0.08316  3.4954e+01  2.2849e+07  1.530e-06  0.1421
  6   0.20081  2.6233e+04  5.7210e+07  4.585e-04  0.4165
 10   0.36593  2.2611e+06  1.1069e+08  2.043e-02  0.6031
 14   0.56173  3.8830e+07  1.9446e+08  1.997e-01  0.7017
 15   0.61889  6.9142e+07  2.2466e+08  3.078e-01  0.7195
 16   0.68043  1.1843e+08  2.6050e+08  4.547e-01  0.7354
 17   0.74700  1.9611e+08  3.0333e+08  6.465e-01  0.7498
 18   0.81928  3.1518e+08  3.5484e+08  8.883e-01  0.7628
 19   0.89798  4.9331e+08  4.1710e+08  1.183e+00  0.7747
 20   0.98389  7.5402e+08  4.9269e+08  1.530e+00  0.7856
 26   1.69960  6.5466e+09  1.4680e+09  4.459e+00  0.8361
GAP PARTS in hartree: Z, nonrel., Dirac, Coulomb change, magnetic
 18 0.65414 0.17660 -0.01312 0.00167
    Dirac strength factors: M2 1.00490, E1 0.99422
 19 0.69197 0.21951 -0.01545 0.00196
    Dirac strength factors: M2 1.00546, E1 0.99355
crossing M2 = E1 at Z = 18.41
crossing with nonrelativistic energies and strengths: Z = 16.70
gap change that makes the rates equal at Z=18: -3.87 %
gap change that makes the rates equal at Z=19: +5.75 %
local power of Z between 18 and 19, M2: 8.29
local power of Z between 18 and 19, E1: 2.99
checks complete
```
